**Loss probability of radicals from the two film totals in a slit cavity**

For equal plates, free flight and no escape, the ratio R of the upper to the lower film total is 1 − β, where β is the probability that a radical is lost at one wall impact by sticking or recombination. A ratio of 0.6 therefore gives β = 0.4. The program follows individual radicals between the plates and asserts that the counted film agrees with this law for several loss probabilities and two emission laws. It also asserts the formulas for unlike plates and for mixtures of species. For a 1 mm gap, a 0.05 mm slit and plates of 10 mm half-width, integral equations for the impact profiles give β = 0.388 once escape is included, and the traced film ratio and escape fraction agree with those equations. Gas collisions, described by the probability q that a radical returns to the plate it left, act the other way: with isotropic scattering they give β = 0.410 at 0.001 Torr and 0.51 at 0.01 Torr when escape is neglected. Equal-mass hard spheres, which keep part of their forward motion, would give about 0.407 and 0.47. Adding the escape and isotropic-scattering corrections at 0.001 Torr gives 0.398, about 0.001 above the value found when both effects are treated jointly. A traced run at the added value returns R = 0.6016 with a standard error of 0.0013, which is too coarse to resolve that difference.

## Check in Python

```python
# Result under test: radicals enter a wide parallel-plate cavity through a narrow
# slit in the upper plate. For equal plates, free flight and
# no escape, the ratio of total films is
#     R = upper / lower = 1 - beta,
# beta = loss probability per wall impact (sticking plus recombination).
# Further results: unlike plates, mixtures, escape, and gas collisions, where
# q = probability that an emitted radical returns to the plate it left.
# Lengths are in mm. Plate index 0 = lower, 1 = upper.
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import expn

rng = np.random.default_rng(20417)
gap, slit, half_width, window = 1.0, 0.05, 10.0, 0.25
temperature, pressure_torr, diameter_nm = 300.0, 0.001, 0.42
given_ratio = 0.6


def emit(number, power):
    """Normal and x direction components; flux law cos(theta)**power."""
    normal = (1 - rng.random(number)) ** (1 / (power + 1))
    side = np.sqrt(1 - normal**2) * np.cos(2 * np.pi * rng.random(number))
    return normal, side


def trace(number, loss, stick=None, path=np.inf, half=np.inf, opening=0.0, power=1):
    """Follow radicals one flight at a time and count the film they leave."""
    loss = np.array(loss, float)
    stick = loss if stick is None else np.array(stick, float)
    x = (rng.random(number) - 0.5) * opening
    z = np.full(number, gap)
    normal, side = emit(number, power)
    up = -normal
    film, near = np.zeros(2), np.zeros(2)
    left_lower = missed_upper = 0
    while x.size:
        reach = np.where(up < 0, z, gap - z) / np.abs(up)
        if np.isfinite(path):
            free = rng.exponential(path, x.size)
        else:
            free = np.full(x.size, np.inf)
        collide = free < reach
        step = np.minimum(free, reach)
        x = x + side * step
        z = z + up * step
        plate = (up > 0).astype(int)
        through = ~collide & (plate == 1) & (np.abs(x) < opening / 2)
        stays = (np.abs(x) < half) & ~through
        missed_upper += np.sum(~stays & (plate == 1))
        hit = stays & ~collide
        chance = rng.random(x.size)
        lost = hit & (chance < loss[plate])
        grows = hit & (chance < stick[plate])
        film += np.bincount(plate[grows], minlength=2)
        near += np.bincount(plate[grows & (np.abs(x) < window)], minlength=2)
        left_lower += np.sum(hit & ~lost & (plate == 0))
        normal, side = emit(x.size, power)
        up = np.where(plate == 0, normal, -normal)
        if np.isfinite(path):
            iso = 2 * rng.random(x.size) - 1
            iso_side = np.sqrt(1 - iso**2) * np.cos(2 * np.pi * rng.random(x.size))
            up = np.where(collide, iso, up)
            side = np.where(collide, iso_side, side)
        z = np.where(hit, plate * gap, z)
        keep = stays & ~lost
        x, z, up, side = x[keep], z[keep], up[keep], side[keep]
    return film, near, left_lower, missed_upper


def check_ratio(film, expected, model_error=0.0):
    """Counting noise at four standard errors, plus a stated model error."""
    ratio = film[1] / film[0]
    sigma = ratio * np.sqrt(1 / film[0] + 1 / film[1])
    assert abs(ratio - expected) < 4 * sigma + model_error, (ratio, expected, sigma)
    return ratio, sigma


# Ideal cavity: several loss probabilities and emission laws.
beta = 1 - given_ratio
for trial_loss, power in ((0.1, 1), (beta, 1), (beta, 5), (0.8, 1)):
    tally = trace(200000, (trial_loss, trial_loss), power=power)[0]
    check_ratio(tally, 1 - trial_loss)
ideal_count = 400000
ideal_film = trace(ideal_count, (beta, beta))[0]
ideal_ratio, ideal_sigma = check_ratio(ideal_film, given_ratio)
hits_lower = 1 / (1 - (1 - beta) ** 2)
hits_upper = (1 - beta) * hits_lower
assert abs(ideal_film[0] / ideal_count - beta * hits_lower) < 0.004
assert abs(ideal_film[1] / ideal_count - beta * hits_upper) < 0.004

# Only part of the loss sticks; then plates with unlike surfaces.
check_ratio(trace(400000, (beta, beta), (0.15, 0.15))[0], given_ratio)
unlike_loss, unlike_stick = (0.4, 0.8), (0.3, 0.2)
unlike_expected = unlike_stick[1] / unlike_stick[0] * (1 - unlike_loss[0])
unlike_ratio, _ = check_ratio(trace(400000, unlike_loss, unlike_stick)[0], unlike_expected)


# Mixtures: weights are shares of the lower film; every loss is sticking here.
def mixture(losses, weights, number=300000):
    entering = np.array(weights) * (2 - np.array(losses))
    entering = entering / entering.sum()
    film = sum(trace(int(round(number * share)), (b, b))[0]
               for share, b in zip(entering, losses))
    return film, entering


mix_loss = (0.9, 0.05)
mix_weight = (beta - mix_loss[1]) / (mix_loss[0] - mix_loss[1])
mix_film, mix_entering = mixture(mix_loss, (mix_weight, 1 - mix_weight))
mix_ratio, _ = check_ratio(mix_film, given_ratio)
ion_share = 0.05
beta_ion = (beta - ion_share) / (1 - ion_share)
check_ratio(mixture((1.0, beta_ion), (ion_share, 1 - ion_share))[0], given_ratio)


# Finite cavity: integral equations for the impact profiles on both plates.
def landing(x):
    return 0.5 * x / np.hypot(x, gap)


def finite_cavity(loss, cells_per_slit=2):
    width = slit / cells_per_slit
    count = int(round(half_width / width))
    edges = np.arange(-count, count + 1) * width
    middle = 0.5 * (edges[1:] + edges[:-1])
    kernel = landing(edges[1:, None] - middle) - landing(edges[:-1, None] - middle)
    solid = np.abs(middle) > slit / 2
    source = kernel[:, ~solid].mean(axis=1)
    to_upper = kernel[solid, :]
    matrix = np.eye(middle.size) - (1 - loss) ** 2 * kernel[:, solid] @ to_upper
    lower = np.linalg.solve(matrix, source)
    arriving = to_upper @ lower
    upper = (1 - loss) * arriving
    escape = 1 - arriving.sum() / lower.sum()
    close = np.abs(middle) < window
    local = upper[close[solid]].mean() / lower[close].mean()
    return upper.sum() / lower.sum(), escape, local


finite_ratio, escape, local_ratio = finite_cavity(beta)
fine_ratio, fine_escape, fine_local = finite_cavity(beta, 4)
mesh_shift = abs(fine_ratio - finite_ratio)
assert mesh_shift < 1e-4 and abs(fine_local - local_ratio) < 1e-3
film, near, left_lower, missed = trace(1000000, (beta, beta), half=half_width, opening=slit)
check_ratio(film, finite_ratio)
traced_escape = missed / left_lower
assert abs(traced_escape - escape) < 4 * np.sqrt(escape / left_lower)
bare_share = (2 * window - slit) / (2 * window)
check_ratio(near / np.array([1.0, bare_share]), local_ratio)
beta_escape = brentq(lambda b: finite_cavity(b)[0] - given_ratio, 0.2, 0.6, xtol=1e-7)
assert beta_escape < beta


# Gas collisions: slab equation for isotropic scattering, cosine-law entry.
def return_probability(thickness, cells=300):
    edges = np.linspace(0, thickness, cells + 1)
    middle = 0.5 * (edges[1:] + edges[:-1])
    e2 = expn(2, np.abs(middle[:, None] - edges))
    kernel = 0.5 * np.abs(e2[:, 1:] - e2[:, :-1])
    np.fill_diagonal(kernel, 1 - expn(2, thickness / cells / 2))
    density = np.linalg.solve(np.eye(cells) - kernel, 2 * expn(2, middle))
    leak = 0.5 * (expn(3, edges[:-1]) - expn(3, edges[1:]))
    back = leak @ density
    across = 2 * expn(3, thickness) + leak[::-1] @ density
    assert abs(back + across - 1) < 2e-4
    return back


def mean_free_path(torr):
    density = torr * constants.torr / (constants.k * temperature)
    area = np.pi * (diameter_nm * constants.nano) ** 2
    return 1 / (np.sqrt(2) * density * area) / constants.milli


def gas_ratio(loss, q):
    return (q + (1 - loss) * (1 - 2 * q)) / (1 - q)


def gas_loss(ratio, q):
    return 1 - (ratio * (1 - q) - q) / (1 - 2 * q)


gas_rows = []
for torr in (pressure_torr, 10 * pressure_torr):
    path = mean_free_path(torr)
    q = return_probability(gap / path)
    corrected = gas_loss(given_ratio, q)
    check_ratio(trace(500000, (beta, beta), path=path)[0], gas_ratio(beta, q))
    check_ratio(trace(500000, (corrected, corrected), path=path)[0], given_ratio)
    assert corrected > beta
    gas_rows.append((torr, path, q, gas_ratio(beta, q), corrected))

# Both corrections added. The sum omits their cross term, which lowers the
# ratio by about 0.001; the assertion allows 0.002 for it.
beta_both = beta + (beta_escape - beta) + (gas_rows[0][4] - beta)
both_film = trace(1000000, (beta_both, beta_both), path=gas_rows[0][1],
                  half=half_width, opening=slit)[0]
both_ratio, both_sigma = check_ratio(both_film, given_ratio, 0.002)
thickness_error = 0.02
beta_error = given_ratio * np.sqrt(2) * thickness_error

print(f"given ratio of total films, upper/lower: {given_ratio:.3f}")
print(f"loss probability, ideal cavity: {beta:.3f}")
print(f"impacts per entering radical, lower: {hits_lower:.4f}")
print(f"impacts per entering radical, upper: {hits_upper:.4f}")
print(f"share of radicals lost on lower plate: {beta * hits_lower:.4f}")
print(f"share of radicals lost on upper plate: {beta * hits_upper:.4f}")
print(f"traced ideal ratio: {ideal_ratio:.4f}, standard error {ideal_sigma:.4f}")
print(f"unlike plates: loss lower {unlike_loss[0]}, upper {unlike_loss[1]}")
print(f"unlike plates: sticking lower {unlike_stick[0]}, upper {unlike_stick[1]}")
print(f"unlike plates: ratio formula {unlike_expected:.4f}, traced {unlike_ratio:.4f}")
print(f"cavity (rough): gap {gap} mm, slit {slit} mm, half-width {half_width} mm")
print(f"gas C2H4 (rough): {temperature} K, diameter {diameter_nm} nm")
print(f"escape fraction after lower plate: {escape:.4f}, traced {traced_escape:.4f}")
print(f"film ratio with escape at ideal loss value: {finite_ratio:.4f}")
print(f"mesh shift of that ratio on halving cells: {mesh_shift:.1e}")
print(f"loss probability corrected for escape: {beta_escape:.4f}")
print(f"mean thickness ratio within {window} mm of slit centre: {local_ratio:.4f}")
for torr, path, q, biased, corrected in gas_rows:
    print(f"pressure {torr:.3f} Torr: mean free path {path:.2f} mm")
    print(f"  gap / mean free path: {gap / path:.4f}")
    print(f"  return probability q: {q:.4f}")
    print(f"  film ratio at ideal loss value: {biased:.4f}")
    print(f"  loss probability corrected for gas: {corrected:.4f}")
print(f"loss probability, escape and gas corrections added, at {pressure_torr} Torr: {beta_both:.4f}")
print(f"  traced ratio there: {both_ratio:.4f}, standard error {both_sigma:.4f}")
print(f"mixture: loss probabilities {mix_loss[0]} and {mix_loss[1]}")
print(f"  lower-film shares: {mix_weight:.4f} and {1 - mix_weight:.4f}")
print(f"  entering shares: {mix_entering[0]:.4f} and {mix_entering[1]:.4f}")
print(f"  traced film ratio: {mix_ratio:.4f}")
print(f"ion share of lower film, assumed: {ion_share:.2f}")
print(f"  radical loss probability then: {beta_ion:.4f}")
print(f"relative error of each film total, assumed: {thickness_error:.2f}")
print(f"  resulting error of loss probability: {beta_error:.4f}")
print("all assertions hold")
```

Printed output:

```
given ratio of total films, upper/lower: 0.600
loss probability, ideal cavity: 0.400
impacts per entering radical, lower: 1.5625
impacts per entering radical, upper: 0.9375
share of radicals lost on lower plate: 0.6250
share of radicals lost on upper plate: 0.3750
traced ideal ratio: 0.5988, standard error 0.0020
unlike plates: loss lower 0.4, upper 0.8
unlike plates: sticking lower 0.3, upper 0.2
unlike plates: ratio formula 0.4000, traced 0.4017
cavity (rough): gap 1.0 mm, slit 0.05 mm, half-width 10.0 mm
gas C2H4 (rough): 300.0 K, diameter 0.42 nm
escape fraction after lower plate: 0.0193, traced 0.0194
film ratio with escape at ideal loss value: 0.5884
mesh shift of that ratio on halving cells: 1.3e-08
loss probability corrected for escape: 0.3882
mean thickness ratio within 0.25 mm of slit centre: 0.3859
pressure 0.001 Torr: mean free path 39.64 mm
  gap / mean free path: 0.0252
  return probability q: 0.0238
  film ratio at ideal loss value: 0.6097
  loss probability corrected for gas: 0.4100
pressure 0.010 Torr: mean free path 3.96 mm
  gap / mean free path: 0.2523
  return probability q: 0.1810
  film ratio at ideal loss value: 0.6884
  loss probability corrected for gas: 0.5135
loss probability, escape and gas corrections added, at 0.001 Torr: 0.3982
  traced ratio there: 0.6016, standard error 0.0013
mixture: loss probabilities 0.9 and 0.05
  lower-film shares: 0.4118 and 0.5882
  entering shares: 0.2831 and 0.7169
  traced film ratio: 0.5987
ion share of lower film, assumed: 0.05
  radical loss probability then: 0.3684
relative error of each film total, assumed: 0.02
  resulting error of loss probability: 0.0170
all assertions hold
```
